# Peak Charge Response of Negative-U Defects and Fermi-Level Pinning

Consider a defect that is either empty or holds two electrons, with no state in between. Let the empty defect have energy zero and the filled one energy \(E_2\), and let it exchange electrons with a reservoir whose Fermi level is \(\mu\). Filling the defect takes two electrons from the reservoir, so the ratio of the probabilities of the two states is \(p/(1-p)=e^{-(E_2-2\mu)/kT}\), where \(p\) is the probability of being filled. Hence

\[
p=\frac{1}{1+e^{(E_2-2\mu)/kT}},\qquad \frac{dp}{d\mu}=\frac{2}{kT}\,p(1-p).
\]

The mean electron number is \(\langle n\rangle=2p\), and therefore

\[
\frac{d\langle n\rangle}{d\mu}=\frac{4}{kT}\,p(1-p)\le\frac{1}{kT},
\]

with equality at \(p=1/2\), because \(p(1-p)=\tfrac14-(p-\tfrac12)^2\). For a level that takes one electron, the exponent contains \(\mu\) instead of \(2\mu\), and \(\langle n\rangle=p\). Both factors of two are then missing, and the peak is \(1/(4kT)\). One factor comes from the charge that moves in each event, the other from the doubled sensitivity of the occupation to the Fermi level.

A real defect also has a state with one electron. Let the energies for \(n=0,1,2\) be

\[
E(0)=0,\qquad E(1)=E_1,\qquad E(2)=2E_1+U,
\]

with degeneracies \(g_0,g_1,g_2\). The energy \(U=E(2)+E(0)-2E(1)\) is the cost of turning two singly occupied defects into one empty and one doubly occupied defect. Coulomb repulsion makes it positive, but each \(E(n)\) is taken with the surrounding atoms relaxed for that charge state, and the relaxation can make \(U\) negative. The odd state is then never the most stable one, apart from effects of degeneracy.

If the empty defect has charge \(eq_0\), with \(e>0\), its mean charge is \(Q=e(q_0-\langle n\rangle)\). The charge response per defect is defined as

\[
\chi=-\frac1e\frac{dQ}{d\mu}=\frac{d\langle n\rangle}{d\mu},
\]

where \(\mu\) is measured from a reference energy fixed to the defect, and the defect energies are held constant. It has the unit of inverse energy. From the grand partition sum

\[
Z=\sum_{n=0}^{2}g_n\,e^{-[E(n)-n\mu]/kT},\qquad
\langle n\rangle=\frac1Z\sum_n n\,g_n\,e^{-[E(n)-n\mu]/kT},
\]

a derivative with respect to \(\mu\) brings down \(n/kT\) from each exponential in the numerator, and \(\langle n\rangle/kT\) with a minus sign from \(1/Z\). This gives

\[
\chi=\frac{\langle n^2\rangle-\langle n\rangle^2}{kT}.
\]

The response is the thermal variance of the electron number divided by \(kT\). A bound follows at once. Since a variance does not depend on the origin of \(n\),

\[
\langle n^2\rangle-\langle n\rangle^2=\langle (n-1)^2\rangle-(\langle n\rangle-1)^2\le\langle(n-1)^2\rangle=1-p_1,
\]

where \(p_1\) is the probability of the odd state. At finite \(U\) and nonzero temperature \(p_1>0\), so \(\chi\) stays below \(1/kT\). The value \(1/kT\) is thus a limit, approached when the odd state is suppressed.

For a level limited to \(n=0\) or \(1\), \(n^2=n\), and with \(f=\langle n\rangle\) the variance is \(f-f^2\). Its maximum is \(1/4\), at \(f=1/2\). The two weights \(g_0\) and \(g_1e^{-(E_1-\mu)/kT}\) are then equal, which puts the peak at \(\mu=E_1-kT\ln(g_1/g_0)\). Degeneracy moves the peak and leaves its height at \(1/(4kT)\). The comparison therefore holds for degenerate one-electron levels as well as for nondegenerate ones.

To find the height of the pair peak at finite \(U\), divide the three terms of \(Z\) by the geometric mean of the terms for \(n=0\) and \(n=2\), which is \(\sqrt{g_0g_2}\,e^{-(E_1+U/2-\mu)/kT}\). A common factor does not alter probabilities. The term for \(n=0\) becomes

\[
\sqrt{\frac{g_0}{g_2}}\;e^{(E_1+U/2-\mu)/kT}=e^{-x},
\]

with

\[
x=\frac{\mu-\mu^*}{kT},\qquad \mu^*=E_1+\frac U2+\frac{kT}{2}\ln\frac{g_0}{g_2}.
\]

The term for \(n=2\) becomes its reciprocal \(e^{x}\), since the geometric mean of the two is now one. In the term for \(n=1\) the Fermi level cancels:

\[
w=\frac{g_1}{\sqrt{g_0g_2}}\,e^{-(E_1-\mu)/kT+(E_1+U/2-\mu)/kT}=\frac{g_1}{\sqrt{g_0g_2}}\,e^{U/2kT}.
\]

At \(\mu=\mu^*\) the empty and the doubly filled states are equally likely, and \(w\) is the weight of the odd state relative to either. With the three weights \(e^{-x},w,e^{x}\),

\[
\langle n\rangle-1=\frac{e^{x}-e^{-x}}{e^{x}+e^{-x}+w}=\frac{2\sinh x}{2\cosh x+w}.
\]

The quotient rule, followed by \(\cosh^2x-\sinh^2x=1\), gives

\[
kT\chi=\frac{2\cosh x\,(2\cosh x+w)-4\sinh^2x}{(2\cosh x+w)^2}
=\frac{4+2w\cosh x}{(2\cosh x+w)^2}.
\]

To locate the maximum, set \(c=\cosh x\ge1\) and differentiate:

\[
\frac{d(kT\chi)}{dc}=\frac{2w(2c+w)-4(4+2wc)}{(2c+w)^3}
=\frac{2\,(w^2-8-2wc)}{(2c+w)^3}.
\]

For \(c\ge1\) the bracket is at most \(w^2-2w-8=(w-4)(w+2)\), which is negative if \(w<4\). The response then falls steadily as \(|x|\) grows, and its one maximum lies at \(x=0\):

\[
\chi_{\max}=\frac{1}{kT}\,\frac{4+2w}{(2+w)^2}=\frac{1}{kT}\,\frac{1}{1+w/2}.
\]

For strongly negative \(U\), meaning \(w\ll1\), this tends to \(1/kT\), four times the one-electron peak. With degeneracies of order one the condition is \(|U|\gg kT\), and the shortfall vanishes exponentially in \(|U|/2kT\).

Two other values of \(U\) show what the sign does. Take \(g_0=g_2=1\) and \(g_1=2\), as for an orbital that can hold one electron of either spin. At \(U=0\), \(w=2\) and the peak is \(1/(2kT)\). The two spin states then fill independently, and their variances of \(1/4\) add. Strong pairing makes both fill together, which doubles the deviation of a single occupation and so quadruples its variance. For \(w>4\), which here requires positive \(U\), the centre becomes a minimum and two maxima appear where \(2wc=w^2-8\). There the numerator of \(kT\chi\) is \(w^2-4\) and \(2c+w=2(w^2-4)/w\), so that

\[
kT\chi=\frac{w^2}{4(w^2-4)}\longrightarrow\frac14\qquad(w\to\infty).
\]

Strong repulsion thus returns two separate one-electron peaks.

The factor of four can also be read from areas and widths. For \(w\to0\) the pair line is \(\chi=\operatorname{sech}^2(x)/kT\). The one-electron line, with \(y\) the distance from its own peak in units of \(kT\), is \(f(1-f)/kT=\operatorname{sech}^2(y/2)/(4kT)\). Their areas are the numbers of electrons transferred, 2 and 1. Their full widths at half height follow from \(\cosh x=\sqrt2\) and \(\cosh(y/2)=\sqrt2\), and are \(1.763\,kT\) and \(3.525\,kT\). Twice the area in half the width gives four times the height.

For numbers, take 300 K, where \(kT=0.02585\) eV, with \(U=-0.50\) eV and degeneracies 1, 2, 1. Then

\[
w=2\,e^{-0.50/(2\times0.02585)}=1.26\times10^{-4}.
\]

The limit \(1/kT\) is 38.68 per eV, and the pair peak lies 0.006 % below it. The one-electron peak is 9.67 per eV, and the ratio is 3.9997. The widths are 45.6 meV for the pair line and 91.1 meV for the one-electron line. A much smaller \(|U|\) is already enough: a peak at 99 % of the limit needs \(1+w/2=1/0.99\), or \(w=2/99\), hence \(|U|=2kT\ln 99=0.238\) eV. At \(U=-0.1\) eV the ratio is 3.49.

At an interface this response resists the motion of the Fermi level. Let \(N\) identical defects per unit area lie at the boundary between p-type silicon and a gate oxide, and let \(\psi\) be the band bending of the silicon, positive when the bands bend down towards the interface. A rise \(d\psi\) lowers the defect levels by \(e\,d\psi\) relative to the Fermi level, so that \(d\mu=e\,d\psi\) in the convention used here. The defect charge per area, \(Q_{it}=eN(q_0-\langle n\rangle)\), changes by

\[
\frac{dQ_{it}}{d\psi}=-eN\,\chi\,e=-C_{it},\qquad C_{it}=e^2N\chi .
\]

The gate voltage, counted from a constant reference, is the sum of the band bending and the oxide voltage. By Gauss's law the latter is set by the charge on the semiconductor side:

\[
V_G=\psi-\frac{Q_s+Q_{it}}{C_{ox}},
\]

where \(Q_s\) is the silicon charge and \(C_{ox}\) the oxide capacitance per area. With \(C_s=-dQ_s/d\psi\), differentiation gives \(dV_G/d\psi=1+(C_s+C_{it})/C_{ox}\), or

\[
\frac{d\psi}{dV_G}=\frac{C_{ox}}{C_{ox}+C_s+C_{it}} .
\]

Pinning means that this slope is small. The defect charge enters as a uniform sheet, a mean-field treatment that requires the defects to lie much closer to each other than to the gate.

Let the oxide have an equivalent thickness of 1 nm, which means the capacitance of 1 nm of SiO\(_2\) with relative permittivity 3.9, so that \(C_{ox}=3.453\) μF/cm². Let the silicon hold \(10^{17}\) acceptors per cm³, and let the defect peak be met at \(\psi=0.50\) V. In depletion \(Q_s=-\sqrt{2e\varepsilon_sN_A\psi}\), where \(N_A\) is the acceptor density and \(\varepsilon_s\) the permittivity of silicon, 11.7 times that of vacuum. Then \(C_s=\sqrt{e\varepsilon_sN_A/2\psi}=0.129\) μF/cm². For \(N=10^{12}\) cm⁻² the pair defects contribute

\[
C_{it}=1.602\times10^{-19}\,\text{C}\times10^{12}\,\text{cm}^{-2}\times38.68\,\text{V}^{-1}=6.20\ \mu\text{F/cm}^2,
\]

and the same number of one-electron defects contributes 1.55 μF/cm². At this density the defects are about 10 nm apart, farther from each other than from the gate, so the condition for treating them as a uniform sheet is not met. The slopes given here therefore illustrate the formula and do not predict the behaviour of a device. In the sheet approximation their values at the peak are

\[
\frac{3.453}{3.453+0.129+6.197}=0.353,\qquad
\frac{3.453}{3.453+0.129+1.549}=0.673,
\]

against 0.964 without defects. The fourfold response does not make the slope four times smaller, because \(C_{ox}\) is not small beside \(C_{it}\). Nor does the resistance last: once the defects are full, the slope recovers. The whole pair transition costs an extra gate voltage \(2eN/C_{ox}=92.8\) mV, most of it spent while the band bending crosses a window a few \(kT/e\) wide.

These parameters are illustrative, chosen with a HfO\(_2\) gate stack in mind, and the position of the defect level is assumed. The equivalent thickness is in the range of real devices. The density is high for a well-prepared silicon interface, and \(U\) is a rough choice, not a known property of one defect. With a relative permittivity of 20, roughly that of HfO\(_2\), the oxide would be 5.13 nm thick. If a stack also contains a thin SiO\(_2\)-like layer, its HfO\(_2\) must be thinner to give the same capacitance. The estimate so far also assumes identical levels, which a disordered oxide does not provide.

Suppose that \(E_1\) varies from defect to defect with a Gaussian distribution of standard deviation \(s\), at fixed \(U\). The mean response is the single-defect line averaged over this distribution. If \(s\gg kT\), the line is narrow beside the Gaussian and acts through its area, so the peaks become

\[
\frac{2}{\sqrt{2\pi}\,s}\quad\text{and}\quad\frac{1}{\sqrt{2\pi}\,s}.
\]

The advantage in width is lost and the ratio falls to 2. The next term follows from expanding the Gaussian about its centre, which multiplies each peak by \(1-v/2s^2\), where \(v\) is the variance of the line about its own centre. The one-electron line is twice as wide and has four times the variance, so it is lowered more, and the ratio stays somewhat above 2. For \(s=0.10\) eV, numerical integration gives peaks of 7.77 and 3.63 per eV, a ratio of 2.14. The slopes at the peak rise to 0.715 for pair defects and 0.829 for one-electron defects. Within the sheet approximation, disorder thus removes much of the pinning in this example.

Speed sets a second condition. Suppose that pairs are exchanged one electron at a time, and that the odd state empties at the same rate \(k\) towards \(n=0\) and towards \(n=2\). In equilibrium the flows between neighbouring states balance, so the rate from 0 to 1 is \(kwe^{x}\) and that from 2 to 1 is \(kwe^{-x}\). With \(D=p_2-p_0=\langle n\rangle-1\), the two flows out of the odd state cancel:

\[
\frac{dD}{dt}=(kp_1-kwe^{-x}p_2)-(kp_1-kwe^{x}p_0)=kw\,(e^{x}p_0-e^{-x}p_2).
\]

Near the crossing \(x\) is small, and to first order the bracket is \(x(p_0+p_2)-D\), with \(p_0+p_2\) at its equilibrium value \(2/(2+w)\). For an oscillation proportional to \(e^{i\omega t}\) the left side is \(i\omega D\), and so

\[
D=\frac{x}{1+w/2}\,\frac{1}{1+i\omega\tau},\qquad \tau=\frac{1}{kw}.
\]

The small \(w\) that completes the static peak also makes it slow, because every pair must pass through the rarely occupied odd state. With an assumed \(1/k=10^{-8}\) s, \(\tau=10^{-8}\,\text{s}/(1.26\times10^{-4})=79\) μs, and the corner frequency \(1/2\pi\tau\) is 2.0 kHz. The in-phase part of the response, \(1/(1+\omega^2\tau^2)\) of its static value, is 99.8 % at 100 Hz and \(4\times10^{-6}\) at 1 MHz. These frequencies illustrate the formula and are not an estimate for the interface above. There the silicon surface is depleted, and the step from \(n=1\) to \(n=2\) needs either the capture of a scarce electron or the thermal emission of a hole. The two exit rates can then differ greatly, and the response can be much slower. A direct exchange of two electrons would also alter it.

The remaining corrections are smaller or of uncertain size. At 398 K, with \(U\) unchanged, the peak is 29.1 per eV, a quarter below its value at 300 K, mainly through the factor \(1/kT\). If the defects lie at a depth \(d=0.5\) nm inside the oxide of thickness \(t=5.13\) nm, their potential \(\varphi\) differs from \(\psi\). With \(C_1=C_{ox}t/d\) on the silicon side and \(C_2=C_{ox}t/(t-d)\) on the gate side, and primes for derivatives with respect to \(V_G\), charge balance at the two planes reads

\[
C_s\psi'+C_1(\psi'-\varphi')=0,\qquad
C_{it}\varphi'+C_1(\varphi'-\psi')+C_2(\varphi'-1)=0 .
\]

These equations give \(\psi'=0.376\) at the peak, instead of 0.353.

The uniform charge sheet is a rougher approximation. At the mean spacing \(N^{-1/2}=10\) nm, a neighbour that gains or loses a pair would, without the gate, shift the level by \(2e^2/(4\pi\bar\varepsilon r)=18\) meV, where \(r\) is the spacing and \(\bar\varepsilon\) the mean permittivity of silicon and HfO\(_2\). The gate is only 5.13 nm away, nearer than the neighbour, and screens most of this shift. If the defects are evenly spaced, much of the sheet potential at a defect is then the smeared potential of its own charge; on a square lattice of this spacing it is more than half. That part should not act back on the defect, because the energy of its own charge is already contained in \(E(n)\), and the sheet overstates the feedback on each defect. For random positions the average potential of the other defects equals the sheet value, but close neighbours carry much of that average, a typical defect feels less, and the levels are spread. Weaker feedback does not mean weaker pinning: the defects then fill over a narrower range of gate voltage, so the slope of the laterally averaged band bending at the peak is smaller than the sheet value, while the total extra voltage \(2eN/C_{ox}\) is unchanged. The true slope at this density can therefore differ considerably from the values above, and it depends on how the defects are arranged.

At the crossing the depletion formula is safe against minority carriers. With a rough intrinsic density \(n_i=10^{10}\) cm⁻³, the surface electron density \((n_i^2/N_A)e^{e\psi/kT}\) at \(\psi=0.50\) V is \(2.5\times10^{11}\) cm⁻³, far below the doping; \(10\,kT/e\) higher it has grown to about 6 % of the doping. The formula also neglects the tail of holes at the depletion edge, which raises \(C_s\) at the crossing from 0.129 to 0.132 μF/cm² and lowers the slopes by at most 0.001. If the empty defect carries charge \(+2e\), the field in the oxide of permittivity 20 reaches at most about 0.13 MV/cm (about 0.7 MV/cm in a SiO\(_2\)-like layer) while \(\psi\) passes from \(10\,kT/e\) below the crossing to \(10\,kT/e\) above it. Breakdown fields are roughly a few MV/cm, so breakdown does not limit this example.

Numbers in the example were calculated in double precision.
